# Electron capture time of an empty trap and its first corrections: test program

```python
# Result under test: an empty trap captures an electron after a mean time
#     tau = 1 / (sigma * v * n)
# sigma: capture cross section (cm2), v: mean thermal speed (cm/s),
# n: free-electron density (cm-3). Inputs 1e-15, 2e7, 1e16 should give 5 ns.
# Setting: Schottky contact on n-type Ga2O3, rough typical material values.
# Also sized: emission, depletion tail, electron supply, diffusion,
# Fermi statistics, mass anisotropy, temperature, circuit time and field.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def capture_rate(cross_section, mean_speed, density):
    return cross_section * mean_speed * density


def maxwell_mean_speed(temperature, mass):
    """Mean speed in cm/s for a mass in kg."""
    return 100 * np.sqrt(8 * const.k * temperature / (np.pi * mass))


def band_density(temperature, mass):
    """Effective density of conduction-band states in cm-3."""
    return 2e-6 * (2 * np.pi * mass * const.k * temperature / const.h**2)**1.5


sigma, speed, density = 1e-15, 2e7, 1e16
temperature, hot_temperature = 300.0, 400.0
mass_ratio, eps_ratio, mobility = 0.28, 10.0, 100.0
trap_depth, trap_density = 0.8, 1e14          # eV, cm-3
built_in, area, resistance = 1.0, 1e-3, 50.0  # V, cm2, ohm
breakdown_field = 8.0                         # MV/cm, rough
mass_excess = 0.10                            # along one axis, illustrative

mass = mass_ratio * const.m_e
thermal_voltage = const.k * temperature / const.e
permittivity = eps_ratio * const.epsilon_0 / 100   # F/cm
coefficient = sigma * speed
rate = capture_rate(sigma, speed, density)
tau = 1 / rate
assert abs(tau * 1e9 - 5) < 1e-9

# Ballistic point electrons around an absorbing sphere of unit radius.
# Each velocity component has unit variance; first hits are recorded.
rng = np.random.default_rng(12)
half_box, electrons, window = 6.5, 400, 1.0
first_hits = []
for _ in range(40):
    pos = rng.uniform(-half_box, half_box, (3, 500, electrons))
    vel = rng.standard_normal((3, 500, electrons))
    along = (pos * vel).sum(axis=0)
    speed_sq = (vel**2).sum(axis=0)
    outside = (pos**2).sum(axis=0) - 1
    disc = along**2 - speed_sq * outside
    hits = (outside > 0) & (along < 0) & (disc > 0)
    when = np.where(hits, (-along - np.sqrt(np.maximum(disc, 0))) / speed_sq,
                    np.inf)
    first_hits.append(when.min(axis=1))
first_hits = np.concatenate(first_hits)
sim_density = electrons / (2 * half_box)**3
sim_expected = capture_rate(np.pi, np.sqrt(8 / np.pi), sim_density)
sim_rms_rate = capture_rate(np.pi, np.sqrt(3), sim_density)
sim_rate = (first_hits < window).sum() / np.minimum(first_hits, window).sum()
# About 12000 events: one standard deviation is near 1 percent.
assert abs(sim_rate / sim_expected - 1) < 0.04
assert abs(sim_rate - sim_expected) < abs(sim_rate - sim_rms_rate)
for moment in (0.25, 0.5, 1.0):
    survival = np.mean(first_hits > moment)
    assert abs(survival - np.exp(-sim_expected * moment)) < 0.018

# Mean thermal speed from the Maxwell distribution of speeds.
speed_unit = np.sqrt(const.k * temperature / mass)
speed_integral = quad(lambda u: np.sqrt(2 / np.pi) * u**3
                      * np.exp(-u**2 / 2), 0, 12)[0]
material_speed = maxwell_mean_speed(temperature, mass)
assert abs(100 * speed_unit * speed_integral / material_speed - 1) < 1e-7

# Capture with emission, tested where emission is half as fast as capture.
test_n1 = 0.5
relax = solve_ivp(lambda t, f: (1 - f) - test_n1 * f, (0, 3), [0.0],
                  rtol=1e-10, atol=1e-12, dense_output=True)
for moment in (0.4, 1.0, 3.0):
    formula = (1 - np.exp(-(1 + test_n1) * moment)) / (1 + test_n1)
    assert abs(relax.sol(moment)[0] - formula) < 1e-6

# Filling without emission: time to reach a chosen filled fraction.
fill = solve_ivp(lambda t, f: 1 - f, (0, 6), [0.0],
                 rtol=1e-10, atol=1e-12, dense_output=True)
fill_times = {}
for fraction in (0.5, 0.9, 0.99):
    numeric = brentq(lambda t: fill.sol(t)[0] - fraction, 0, 6)
    fill_times[fraction] = tau * np.log(1 / (1 - fraction))
    assert abs(numeric * tau / fill_times[fraction] - 1) < 1e-5

# Fermi level from the explicit density of states, then detailed balance.
dos_factor = ((2 * mass * const.k * temperature / const.hbar**2)**1.5
              / (2 * np.pi**2) * 1e-6)


def fermi_density(eta):
    # energy = y**2 in units of kT removes the square-root edge
    return dos_factor * quad(lambda y: 2 * y**2
                             / (1 + np.exp(y**2 - eta)), 0, 7)[0]


eta = brentq(lambda x: np.log(fermi_density(x) / density), -15, 2)
states = band_density(temperature, mass)
n1 = states * np.exp(-trap_depth / thermal_voltage)
fermi_odds = np.exp(eta + trap_depth / thermal_voltage)
# The small allowed difference is the Fermi-statistics correction itself.
assert abs(fermi_odds / (density / n1) - 1) < 3e-3
degeneracy_shift = np.exp(eta) * states / density - 1
emission_time = 1 / (coefficient * n1)

# Higher temperature at fixed cross section and electron density.
hot_speed = speed * np.sqrt(hot_temperature / temperature)
hot_tau = 1 / capture_rate(sigma, hot_speed, density)
hot_n1 = (band_density(hot_temperature, mass)
          * np.exp(-trap_depth * const.e / (const.k * hot_temperature)))
hot_emission_time = 1 / (sigma * hot_speed * hot_n1)

# Band bending phi (units of kT), distance in Debye lengths.
debye = np.sqrt(permittivity * thermal_voltage / (const.e * density))
surface_phi = built_in / thermal_voltage


def bending_slope(phi):
    return np.sqrt(2 * (phi + np.expm1(-phi)))


def layer_distance(phi_low, phi_high):
    return quad(lambda p: 1 / bending_slope(p), phi_low, phi_high)[0]


poisson = solve_ivp(lambda x, y: [y[1], -np.expm1(-y[0])], (0, 25),
                    [1e-4, 1e-4], rtol=1e-10, atol=1e-13, dense_output=True)


def place_of(phi):
    return brentq(lambda x: poisson.sol(x)[0] - phi, 0, 25)


tail_width = layer_distance(np.log(2), np.log(100))
bulk_depth = layer_distance(np.log(1.1), surface_phi)
assert abs(place_of(np.log(100)) - place_of(np.log(2)) - tail_width) < 1e-3
assert abs(place_of(surface_phi) - place_of(np.log(1.1)) - bulk_depth) < 1e-3

# Depletion width, peak field and capacitance against the Poisson solution.
width = debye * np.sqrt(2 * (surface_phi - 1))
peak_field = thermal_voltage / debye * np.sqrt(2 * (surface_phi - 1))
capacitance = permittivity * area / width
slope_low = poisson.sol(place_of(surface_phi - 0.25))[1]
slope_high = poisson.sol(place_of(surface_phi + 0.25))[1]
numeric_cap = permittivity * area / debye * (slope_high - slope_low) / 0.5
numeric_field = (thermal_voltage / debye
                 * poisson.sol(place_of(surface_phi))[1])
assert abs(numeric_cap / capacitance - 1) < 1e-3
assert abs(numeric_field / peak_field - 1) < 1e-3
circuit_time = resistance * capacitance

# Worst case for electron supply: captured electrons are not replaced.
ratio = trap_density / density
target = 1 - np.exp(-1)


def closed_time(r):
    return np.log((1 - r * target) / (1 - target)) / (1 - r)


for r in (ratio, 0.5):
    closed = solve_ivp(lambda t, f: (1 - r * f) * (1 - f), (0, 3), [0.0],
                       rtol=1e-10, atol=1e-12, dense_output=True)
    numeric = brentq(lambda t: closed.sol(t)[0] - target, 0, 3)
    assert abs(numeric - closed_time(r)) < 1e-5
supply_shift = closed_time(ratio) - 1

# Diffusion towards a partly absorbing sphere, distance in sphere radii.
# This needs a mean free path well below the sphere radius. Here the path is
# about 4 nm, some 22 radii, so the formula overestimates the shift of tau:
# a kinetic calculation for classical point electrons gives about 1.6 percent.
radius = np.sqrt(sigma / np.pi)
diffusivity = mobility * thermal_voltage
diffusion_ratio = coefficient / (4 * np.pi * diffusivity * radius)
for r in (diffusion_ratio, 1.0):
    profile = solve_ivp(lambda x, y: [y[1], -2 * y[1] / x], (1, 1e4),
                        [1.0, r], rtol=1e-9, atol=1e-12)
    far_density = profile.y[0, -1]
    assert abs(1 / far_density - 1 / (1 + r)) < 2e-4

# Dielectric relaxation: a charged layer discharged by its own field.
relaxation = permittivity / (const.e * density * mobility)
conductivity = const.e * density * mobility
discharge = solve_ivp(lambda t, q: -conductivity * q / permittivity,
                      (0, 3 * relaxation), [1.0], rtol=1e-9, atol=1e-12,
                      dense_output=True)
numeric = brentq(lambda s: discharge.sol(s * relaxation)[0] - np.exp(-1), 0, 3)
assert abs(numeric - 1) < 1e-5

# Mean speed for one heavier axis: angular quadrature and direct sampling.
heavy = 1 + mass_excess
anisotropic = quad(lambda c: np.sqrt(1 - c**2 + c**2 / heavy), 0, 1)[0]
sample = rng.standard_normal((3, 1000000))
sample[2] /= np.sqrt(heavy)
sample_mean = np.sqrt((sample**2).sum(axis=0)).mean() / np.sqrt(8 / np.pi)
assert abs(sample_mean / anisotropic - 1) < 0.003
anisotropy_shift = 1 / anisotropic - 1

print(f"cross section: {sigma:.1e} cm2")
print(f"thermal speed used: {speed:.1e} cm/s")
print(f"electron density: {density:.1e} cm-3")
print(f"capture coefficient: {coefficient:.2e} cm3/s")
print(f"capture rate: {rate:.2e} 1/s")
print(f"capture time: {tau * 1e9:.2f} ns")
for fraction, value in fill_times.items():
    print(f"time to fill {100 * fraction:.0f} percent: {value * 1e9:.2f} ns")
print(f"simulated rate / formula: {sim_rate / sim_expected:.3f}")
print(f"rms speed / mean speed: {np.sqrt(3 * np.pi / 8):.3f}")
print(f"temperature: {temperature:.0f} K")
print(f"Ga2O3 mass, rough: {mass_ratio:.2f} electron masses")
print(f"Maxwell mean speed: {material_speed:.3e} cm/s")
material_tau = 1 / capture_rate(sigma, material_speed, density)
print(f"capture time with that speed: {material_tau * 1e9:.2f} ns")
print(f"trap depth, rough: {trap_depth:.2f} eV")
print(f"thermal energy: {thermal_voltage:.5f} eV")
print(f"band density of states: {states:.2e} cm-3")
print(f"emission density n1: {n1:.2e} cm-3")
print(f"emission time: {emission_time:.3g} s")
print(f"higher temperature: {hot_temperature:.0f} K")
print(f"capture time when hot: {hot_tau * 1e9:.2f} ns")
print(f"emission time when hot: {hot_emission_time:.3g} s")
print(f"relative permittivity, rough: {eps_ratio:.0f}")
print(f"built-in voltage, rough: {built_in:.1f} V")
print(f"Debye length: {debye * 1e7:.1f} nm")
print(f"zero-bias depletion width: {width * 1e7:.0f} nm")
print(f"depth where tau is 1.1 x bulk: {bulk_depth * debye * 1e7:.0f} nm")
print(f"tail from {2 * tau * 1e9:.0f} to {100 * tau * 1e9:.0f} ns:"
      f" {tail_width * debye * 1e7:.0f} nm wide")
print(f"trap density: {trap_density:.1e} cm-3")
print(f"supply shift of 1/e time: {100 * supply_shift:+.2f} percent")
print(f"mobility, rough: {mobility:.0f} cm2/Vs")
print(f"diffusivity: {diffusivity:.2f} cm2/s")
print(f"capture radius: {radius * 1e7:.3f} nm")
print(f"diffusion shift of tau (too high): {100 * diffusion_ratio:+.1f} percent")
print(f"Fermi-statistics shift: {100 * degeneracy_shift:+.2f} percent")
print(f"mass excess on one axis: {100 * mass_excess:.0f} percent")
print(f"anisotropy shift of tau: {100 * anisotropy_shift:+.1f} percent")
print(f"dielectric relaxation time: {relaxation * 1e12:.2f} ps")
print(f"diode area: {area:.1e} cm2")
print(f"series resistance: {resistance:.0f} ohm")
print(f"zero-bias capacitance: {capacitance * 1e12:.1f} pF")
print(f"circuit time: {circuit_time * 1e9:.2f} ns")
print(f"peak field at zero bias: {peak_field / 1e6:.3f} MV/cm")
print(f"breakdown field, rough: {breakdown_field:.0f} MV/cm")
print("every check passed")
```

It prints:

```
cross section: 1.0e-15 cm2
thermal speed used: 2.0e+07 cm/s
electron density: 1.0e+16 cm-3
capture coefficient: 2.00e-08 cm3/s
capture rate: 2.00e+08 1/s
capture time: 5.00 ns
time to fill 50 percent: 3.47 ns
time to fill 90 percent: 11.51 ns
time to fill 99 percent: 23.03 ns
simulated rate / formula: 0.986
rms speed / mean speed: 1.085
temperature: 300 K
Ga2O3 mass, rough: 0.28 electron masses
Maxwell mean speed: 2.034e+07 cm/s
capture time with that speed: 4.92 ns
trap depth, rough: 0.80 eV
thermal energy: 0.02585 eV
band density of states: 3.72e+18 cm-3
emission density n1: 1.35e+05 cm-3
emission time: 370 s
higher temperature: 400 K
capture time when hot: 4.33 ns
emission time when hot: 0.0909 s
relative permittivity, rough: 10
built-in voltage, rough: 1.0 V
Debye length: 37.8 nm
zero-bias depletion width: 328 nm
depth where tau is 1.1 x bulk: 401 nm
tail from 10 to 500 ns: 95 nm wide
trap density: 1.0e+14 cm-3
supply shift of 1/e time: +0.37 percent
mobility, rough: 100 cm2/Vs
diffusivity: 2.59 cm2/s
capture radius: 0.178 nm
diffusion shift of tau (too high): +3.5 percent
Fermi-statistics shift: +0.10 percent
mass excess on one axis: 10 percent
anisotropy shift of tau: +1.6 percent
dielectric relaxation time: 5.53 ps
diode area: 1.0e-03 cm2
series resistance: 50 ohm
zero-bias capacitance: 27.0 pF
circuit time: 1.35 ns
peak field at zero bias: 0.059 MV/cm
breakdown field, rough: 8 MV/cm
every check passed
```
